# Edelstein spin density of a Rashba gas from the Boltzmann equation: test program

```python
"""Edelstein spin density of a two-dimensional Rashba gas, constant relaxation time.

H = hbar^2 k^2/2m + alpha (ky sx - kx sy), electron charge -e, field E along +x.
Result under test, with the Fermi energy EF measured from the band crossing:
    S_y = -hbar kR dk/(4 pi)                       for EF >= 0
    S_y = -hbar kR dk/(4 pi) * sqrt(1 + EF/ER)     for -ER < EF < 0
kR = m alpha/hbar^2, ER = hbar^2 kR^2/2m, dk = e E tau/hbar.
Model tests use hbar = m = alpha = 1 (so kR = 1, ER = 1/2) and dk = 1 in
the linear response. The example uses nm, meV and ps.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.array([[1, 0], [0, -1]], complex)
ID = np.eye(2)
STEP = 1e-4


def hamiltonian(kx, ky, beta=0.0):
    """Rashba (strength 1) plus linear Dresselhaus (strength beta)."""
    kx, ky = kx[..., None, None], ky[..., None, None]
    return ((kx**2 + ky**2) / 2 * ID + (ky + beta * kx) * SX
            - (kx + beta * ky) * SY)


def expectation(states, operator):
    return np.einsum('...an,ab,...bn->...n', states.conj(), operator, states).real


def polar_grid(k_max, n_k, n_phi):
    dk = k_max / n_k
    k = (np.arange(n_k) + 0.5) * dk
    phi = (np.arange(n_phi) + 0.3) * 2 * np.pi / n_phi
    kk, pp = np.meshgrid(k, phi, indexing='ij')
    weight = kk * dk * (2 * np.pi / n_phi) / (4 * np.pi**2)
    return kk * np.cos(pp), kk * np.sin(pp), weight


def grid_response(mu, temp, beta=0.0, k_max=5.0, n_k=4000, n_phi=8):
    """Spin S_y, particle flux (Rashba only) and density by diagonalization."""
    kx, ky, weight = polar_grid(k_max, n_k, n_phi)
    energy, states = np.linalg.eigh(hamiltonian(kx, ky, beta))
    sigma_y = expectation(states, SY)

    def occupation(e):
        return expit((mu - e) / temp)

    right = np.linalg.eigvalsh(hamiltonian(kx + STEP, ky, beta))
    left = np.linalg.eigvalsh(hamiltonian(kx - STEP, ky, beta))
    delta_f = (occupation(right) - occupation(left)) / (2 * STEP)
    w = weight[..., None]
    spin = np.sum(0.5 * sigma_y * delta_f * w)
    flux = np.sum((kx[..., None] - sigma_y) * delta_f * w)
    density = np.sum(occupation(energy) * w)
    return spin, flux, density


def thermal_deficit(mu, temp, e_r):
    """Fraction of the saturated spin density lost at temperature temp."""
    return quad(lambda u: expit((e_r * (u * u - 1) - mu) / temp), 0, 1,
                epsabs=0, epsrel=1e-9)[0]


def coherence_factor(k_plus, k_minus, b):
    """Spin density with full density-matrix relaxation / Boltzmann value."""
    return 1 - (np.arctan(b * k_minus) - np.arctan(b * k_plus)) / (
        b * (k_minus - k_plus))


S_SAT = -1 / (4 * np.pi)

# Spin, flux and density above and below the crossing
grid_ratios = []
for ef in (-0.25, 1.0, 3.0):
    spin, flux, density = grid_response(ef, 0.01)
    grid_ratios.append((ef / 0.5, spin / S_SAT))
    if ef > 0:
        big_k2 = 1 + 2 * ef
        assert abs(spin / S_SAT - 1) < 1e-4
        assert abs(flux / (-big_k2 / (2 * np.pi)) - 1) < 1e-3
        assert abs(density / ((big_k2 + 1) / (2 * np.pi)) - 1) < 1e-3
    else:  # thermal smearing of the square root is of order 1e-3
        assert abs(spin / S_SAT - np.sqrt(1 + ef / 0.5)) < 2e-3

# Raised temperature
hot_spin = grid_response(0.5, 0.3, k_max=8.0)[0]
hot_formula = 1 - thermal_deficit(0.5, 0.3, 0.5)
assert abs(hot_spin / S_SAT - hot_formula) < 1e-3

# Added Dresselhaus coupling, beta/alpha = 0.5
dressel = grid_response(1.0, 0.05, beta=0.5, k_max=6.0, n_k=1500, n_phi=64)[0]
assert abs(dressel / S_SAT - (1 - 0.5**2)) < 1e-3


def density_matrix_spin(mu, temp, tau):
    """Solve ds - tau Omega x ds = dk d(s0)/dkx at every k; return total S_y."""
    kx, ky, weight = polar_grid(5.0, 4000, 8)

    def spin_vector(qx):
        energy, states = np.linalg.eigh(hamiltonian(qx, ky))
        occ = expit((mu - energy) / temp)
        return np.stack([0.5 * np.sum(occ * expectation(states, s), axis=-1)
                         for s in (SX, SY, SZ)], axis=-1)

    drive = (spin_vector(kx + STEP) - spin_vector(kx - STEP)) / (2 * STEP)
    om_x, om_y = 2 * ky, -2 * kx
    cross = np.zeros(kx.shape + (3, 3))
    cross[..., 0, 2], cross[..., 1, 2] = om_y, -om_x
    cross[..., 2, 0], cross[..., 2, 1] = -om_y, om_x
    change = np.linalg.solve(np.eye(3) - tau * cross, drive[..., None])[..., 0]
    return np.sum(change[..., 1] * weight)


for tau_model in (0.3, 2.0):
    coherent = density_matrix_spin(1.0, 0.01, tau_model) / S_SAT
    expected = coherence_factor(np.sqrt(3) - 1, np.sqrt(3) + 1, 2 * tau_model)
    assert abs(coherent - expected) < 1e-3


def point_scatterers(ef, n_phi=24):
    """Spin and current with point scatterers, relative to constant tau."""
    big_k = np.sqrt(1 + 2 * ef)
    phi = np.arange(n_phi) * 2 * np.pi / n_phi
    vectors, dos, speed, radius = [], [], [], []
    for index, k in ((0, big_k + 1), (1, big_k - 1)):
        states = np.linalg.eigh(hamiltonian(k * np.cos(phi), k * np.sin(phi)))[1]
        vectors.append(states[..., index])
        dos.append(np.full(n_phi, k / big_k))
        speed.append(big_k * np.cos(phi))
        radius.append(k * np.cos(phi))
    u, dos = np.concatenate(vectors), np.concatenate(dos)
    v_x, k_x = np.concatenate(speed), np.concatenate(radius)
    rate = np.abs(u.conj() @ u.T)**2 * dos[None, :] / n_phi
    collision = np.diag(rate.sum(axis=1)) - rate
    path = np.linalg.lstsq(collision, v_x, rcond=1e-10)[0]
    assert np.allclose(rate.sum(axis=1), 1)          # lifetime equals tau
    assert np.allclose(path - path.mean(), k_x, atol=1e-8)
    sigma_y = np.einsum('ia,ab,ib->i', u.conj(), SY, u).real
    spin_ratio = np.sum(dos * sigma_y * path) / np.sum(dos * sigma_y * v_x)
    flux_ratio = np.sum(dos * v_x * path) / np.sum(dos * v_x**2)
    assert abs(flux_ratio - (1 + 1 / big_k**2)) < 1e-8
    return spin_ratio


scatter_ratios = [point_scatterers(ef) for ef in (1.0, 3.0)]
assert np.allclose(scatter_ratios, 2, atol=1e-8)

# Worked example: rough typical InGaAs-type well
mass_ratio, alpha, n_cm2 = 0.05, 10.0, 1e12
mobility_cm2, field_vcm, temp_k = 5e4, 1.0, 4.0
beta_ex, gap = 2.0, 600.0
mass = mass_ratio * const.m_e
hbar = const.hbar / const.e * 1e15                     # meV ps
h2m = const.hbar**2 / mass / const.e * 1e21            # hbar^2/m, meV nm^2
k_b = const.k / const.e * 1e3                          # meV/K
tau = mass * mobility_cm2 * 1e-4 / const.e * 1e12      # ps
shift = field_vcm * 1e-4 * tau / hbar                  # 1/nm
k_r = alpha / h2m
e_r = h2m * k_r**2 / 2


def well(density_cm2):
    """Fermi energy, radii, spin density (hbar/cm^2), current (A/m)."""
    big_k = np.sqrt(2 * np.pi * density_cm2 * 1e-14 - k_r**2)
    k_plus, k_minus = big_k - k_r, big_k + k_r
    ef = h2m * k_plus**2 / 2 + alpha * k_plus
    spin = -shift * (k_minus - k_plus) / (8 * np.pi) * 1e14
    current = (const.e**2 * field_vcm * 100 * tau * 1e-12
               * big_k**2 * 1e18 / (2 * np.pi * mass))
    return ef, k_plus, k_minus, spin, current


ef, k_plus, k_minus, spin_cm2, current = well(n_cm2)
drude = n_cm2 * 1e4 * const.e * mobility_cm2 * 1e-4 * field_vcm * 100
si_formula = -(mass * alpha * 1e-12 * const.e * const.e * field_vcm * 100
               * tau * 1e-12 / (4 * np.pi * const.hbar**2)) / const.hbar * 1e-4
assert abs(spin_cm2 / si_formula - 1) < 1e-9           # unit conversion check

# Exact steady state in a finite field: only the shell between circles counts
x, wx = np.polynomial.legendre.leggauss(20)
s_nodes, s_weights = np.polynomial.laguerre.laggauss(12)
p = (k_plus + k_minus) / 2 + (k_minus - k_plus) / 2 * x[:, None]
angle = np.arange(64)[None, :] * 2 * np.pi / 64
full_spin = 0.0
for s, ws in zip(s_nodes, s_weights):
    px, py = p * np.cos(angle) - s * shift, p * np.sin(angle)
    shell = np.sum(wx[:, None] * p * px / np.hypot(px, py))
    full_spin += ws * shell * (k_minus - k_plus) / 2 * (2 * np.pi / 64)
full_spin *= 0.5 / (4 * np.pi**2) * 1e14
nonlinear = full_spin / spin_cm2 - 1
assert abs(nonlinear) < 1e-4

# Nonparabolic (two-band) dispersion at the same density
k_f = np.sqrt(2 * np.pi * n_cm2 * 1e-14)


def kane(k):
    return gap / 2 * (np.sqrt(1 + 2 * h2m * k**2 / gap) - 1)


ef_kane = kane(k_f)
roots = [brentq(lambda k: kane(k) + lam * alpha * k - ef_kane, 0.5 * k_f, 2 * k_f)
         for lam in (1, -1)]
kane_ratio = (roots[1] - roots[0]) / (2 * k_r)
assert abs(kane_ratio - (1 + 2 * ef_kane / gap)) < 2e-3

b = 2 * alpha * tau / hbar
coherence = coherence_factor(k_plus, k_minus, b)

print("MODEL TESTS (diagonalization on a k grid)")
for ratio, value in grid_ratios:
    print(f"EF/ER = {ratio:5.2f}: S_y / saturated value = {value:.4f}")
print(f"kT = 0.6 ER, mu = ER: grid {hot_spin/S_SAT:.4f}, formula {hot_formula:.4f}")
print(f"beta/alpha = 0.5: S_y / pure Rashba value = {dressel/S_SAT:.4f}")
print(f"point scatterers / constant tau, EF/ER = 2: {scatter_ratios[0]:.4f}")
print(f"point scatterers / constant tau, EF/ER = 6: {scatter_ratios[1]:.4f}")
print("EXAMPLE INPUTS (rough typical InGaAs-type well)")
print(f"mass = {mass_ratio} m_e, alpha = {alpha} meV nm")
print(f"density = {n_cm2:.1e} cm^-2, e tau/m = {mobility_cm2:.0f} cm^2/Vs")
print(f"field = {field_vcm} V/cm, temperature = {temp_k} K")
print("EXAMPLE RESULTS")
print(f"hbar^2/m = {h2m:.1f} meV nm^2")
print(f"tau = {tau:.3f} ps, hbar/tau = {hbar/tau:.3f} meV")
print(f"kR = {k_r:.5f} 1/nm, ER = {e_r:.4f} meV")
print(f"shift dk = {shift:.3e} 1/nm")
print(f"EF = {ef:.2f} meV, k+ = {k_plus:.5f} 1/nm, k- = {k_minus:.5f} 1/nm")
print(f"density at which EF = 0: {k_r**2/np.pi*1e14:.2e} cm^-2")
print(f"S_y = {spin_cm2:.3e} hbar/cm^2 = {spin_cm2*1e-8:.4f} hbar/um^2")
print(f"polarization 2 S_y/(hbar n) = {2*spin_cm2/n_cm2:.3e}")
print(f"current = {current:.4f} A/m, current/Drude = {current/drude:.5f}")
print("DENSITY SCAN: n (cm^-2), EF (meV), k- minus k+ (1/nm),")
print("  S_y (hbar/cm^2), S_y/j (hbar/cm^2 per A/m)")
scan = []
for n in (0.5e12, 1e12, 2e12):
    e_n, kp, km, s_n, j_n = well(n)
    scan.append(s_n)
    print(f"  {n:.1e} {e_n:7.2f} {km-kp:.5f} {s_n:.3e} {s_n/j_n:.3e}")
assert np.allclose(scan, spin_cm2)
print("NEGLECTED EFFECTS for this well")
print(f"spin splitting 2 alpha kF = {2*alpha*k_f:.2f} meV")
print(f"precession angle per tau = {b*k_f:.2f} rad")
print(f"interband coherence: S_y changes by {100*(coherence-1):.2f} %")
print(f"Dresselhaus beta = {beta_ex} meV nm: {-100*(beta_ex/alpha)**2:.1f} %")
print(f"nonparabolic band, gap {gap:.0f} meV: EF = {ef_kane:.2f} meV,"
      f" {100*(kane_ratio-1):+.1f} %")
print(f"beyond first order in field: relative change {nonlinear:.1e}")
for t in (temp_k, 77.0, 300.0):
    kt = k_b * t
    # chemical potential at fixed density, ER neglected against EF
    mu_t = ef + kt * np.log(-np.expm1(-ef / kt))
    print(f"T = {t:.0f} K: kT = {kt:.3f} meV, mu = {mu_t:.2f} meV,"
          f" lost fraction = {thermal_deficit(mu_t, kt, e_r):.2e}")
heating = mobility_cm2 * field_vcm**2 * 1e3 * 1e-9
print(f"energy taken up per electron in 1 ns = {heating:.3f} meV")
print("verified")
```

Output:

```
MODEL TESTS (diagonalization on a k grid)
EF/ER = -0.50: S_y / saturated value = 0.7066
EF/ER =  2.00: S_y / saturated value = 1.0000
EF/ER =  6.00: S_y / saturated value = 1.0000
kT = 0.6 ER, mu = ER: grid 0.9349, formula 0.9349
beta/alpha = 0.5: S_y / pure Rashba value = 0.7500
point scatterers / constant tau, EF/ER = 2: 2.0000
point scatterers / constant tau, EF/ER = 6: 2.0000
EXAMPLE INPUTS (rough typical InGaAs-type well)
mass = 0.05 m_e, alpha = 10.0 meV nm
density = 1.0e+12 cm^-2, e tau/m = 50000 cm^2/Vs
field = 1.0 V/cm, temperature = 4.0 K
EXAMPLE RESULTS
hbar^2/m = 1524.0 meV nm^2
tau = 1.421 ps, hbar/tau = 0.463 meV
kR = 0.00656 1/nm, ER = 0.0328 meV
shift dk = 2.159e-04 1/nm
EF = 47.81 meV, k+ = 0.24402 1/nm, k- = 0.25714 1/nm
density at which EF = 0: 1.37e+09 cm^-2
S_y = -1.128e+07 hbar/cm^2 = -0.1128 hbar/um^2
polarization 2 S_y/(hbar n) = -2.255e-05
current = 0.8005 A/m, current/Drude = 0.99931
DENSITY SCAN: n (cm^-2), EF (meV), k- minus k+ (1/nm),
  S_y (hbar/cm^2), S_y/j (hbar/cm^2 per A/m)
  5.0e+11   23.87 0.01312 -1.128e+07 -2.819e+07
  1.0e+12   47.81 0.01312 -1.128e+07 -1.409e+07
  2.0e+12   95.69 0.01312 -1.128e+07 -7.040e+06
NEGLECTED EFFECTS for this well
spin splitting 2 alpha kF = 5.01 meV
precession angle per tau = 10.83 rad
interband coherence: S_y changes by -0.85 %
Dresselhaus beta = 2.0 meV nm: -4.0 %
nonparabolic band, gap 600 meV: EF = 44.57 meV, +14.9 %
beyond first order in field: relative change 5.6e-07
T = 4 K: kT = 0.345 meV, mu = 47.81 meV, lost fraction = 5.40e-61
T = 77 K: kT = 6.635 meV, mu = 47.81 meV, lost fraction = 7.40e-04
T = 300 K: kT = 25.852 meV, mu = 43.39 meV, lost fraction = 1.57e-01
energy taken up per electron in 1 ns = 0.050 meV
verified
```
